# Radiative-to-Auger crossover in n-type silicon with its finite-injection correction: a program that tests the result

```python
"""Result under test: in n-type silicon at low injection, with constant
coefficients, Auger recombination overtakes radiative recombination at
the doping N* = B/Cn.
B: radiative coefficient (cm^3/s).
Cn, Cp: Auger coefficients (cm^6/s) for two electrons + one hole and for
two holes + one electron.
donors: ionized donor density; excess: density of added electron-hole
pairs; ni: intrinsic density (all cm^-3).
The decay of a pulse is integrated from gross forward and reverse rates,
and the events of each channel are counted.
Inputs other than B and Cn are rough typical values for silicon."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

B, Cn = 4.7e-15, 2.8e-31
Cp = 1.0e-31
ni = 1.0e10
temperature = 300.0
kT = const.k * temperature / const.e          # eV
low_excess = 1.0e13


def net_rates(excess, donors, b=B, cn=Cn, cp=Cp):
    """Forward minus reverse rate of each channel, cm^-3 s^-1."""
    n0 = donors / 2 + np.sqrt(donors**2 / 4 + ni**2)
    n, p = n0 + excess, ni**2 / n0 + excess
    thermal_photons = b * ni**2
    impact_ionization = cn * ni**2 * n + cp * ni**2 * p
    radiative = b * n * p - thermal_photons
    auger = cn * n * n * p + cp * n * p * p - impact_ionization
    return radiative, auger


def pulse(donors, start, b=B, cn=Cn):
    """Decay of a pulse: late lifetime (s), radiative and Auger counts."""
    time_unit = start / sum(net_rates(start, donors, b, cn))

    def change(t, y):
        rad, aug = net_rates(y[0] * start, donors, b, cn)
        scale = time_unit / start
        return [-(rad + aug) * scale, rad * scale, aug * scale]

    run = solve_ivp(change, (0, 20), [1.0, 0.0, 0.0], method="LSODA",
                    t_eval=[5, 10, 20], rtol=1e-10, atol=1e-13)
    assert run.success
    lifetime = 5 * time_unit / np.log(run.y[0, 0] / run.y[0, 1])
    return lifetime, run.y[1, -1], run.y[2, -1]


def counted_crossover(start, b=B, cn=Cn):
    """Doping at which a whole pulse gives equal counts, cm^-3."""
    def difference(log_donors):
        _, rad, aug = pulse(np.exp(log_donors), start, b, cn)
        return aug - rad
    return np.exp(brentq(difference, np.log(1e14), np.log(1e18),
                         xtol=1e-9))


# Main estimate against counted events
crossover = B / Cn
counted = counted_crossover(low_excess)
assert abs(counted / crossover - 1) < 1e-3    # finite-excess shift 4e-4
tau_equal = Cn / B**2
tau_pulse = pulse(crossover, low_excess)[0]
assert abs(tau_pulse / (tau_equal / 2) - 1) < 1e-4
for factor in (0.1, 10.0):
    donors = factor * crossover
    _, rad_count, aug_count = pulse(donors, low_excess)
    share = aug_count / (rad_count + aug_count)
    assert abs(share - donors / (donors + crossover)) < 2e-3
    assert (aug_count > rad_count) == (factor > 1)

# Finite injection: fixed excess, decaying pulse, and undoped material
large_excess = 1.0e15
shift = large_excess * (1 + Cp / Cn)
fixed_cross = brentq(
    lambda d: np.subtract(*net_rates(large_excess, d)), 1e14, 1e18,
    xtol=1e6)
assert abs((crossover - fixed_cross) / shift - 1) < 1e-4
pulse_cross = counted_crossover(large_excess)
assert abs((crossover - pulse_cross) / (shift / 2) - 1) < 0.02
undoped_cross = brentq(
    lambda x: np.subtract(*net_rates(x, 0.0)), 1e14, 1e18, xtol=1e6)
assert abs(undoped_cross / (B / (Cn + Cp)) - 1) < 1e-5

# Changed coefficients: Coulomb enhancement, reabsorption, warm device
enhancement, reabsorbed, warm_drop = 10.0, 0.5, 0.20
cases = [(1.0, enhancement), (1 - reabsorbed, 1.0),
         (1 - reabsorbed, enhancement), (1 - warm_drop, 1.0)]
changed = []
for b_factor, c_factor in cases:
    estimate = b_factor * B / (c_factor * Cn)
    found = counted_crossover(low_excess, b_factor * B, c_factor * Cn)
    assert abs(found / estimate - 1) < 0.01   # pulse is up to 1.2% of doping
    changed.append(estimate)

# Contact probability of an attracting electron-hole pair
permittivity, reduced_mass = 11.7, 0.16
hydrogen_ry = const.physical_constants[
    "Rydberg constant times hc in eV"][0]
pair_ry = hydrogen_ry * reduced_mass / permittivity**2
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
pair_radius = bohr_nm * permittivity / reduced_mass


def contact_factor(eta):
    return 2 * np.pi * eta / (1 - np.exp(-2 * np.pi * eta))


def contact_from_wave(eta):
    """Radial s wave with unit slope at the origin; far amplitude."""
    r0, r1 = 1e-6, 500.0
    run = solve_ivp(lambda r, u: [u[1], -(1 + 2 * eta / r) * u[0]],
                    (r0, r1), [r0 - eta * r0**2, 1 - 2 * eta * r0],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert run.success
    wave, slope = run.y[:, -1]
    local_k = np.sqrt(1 + 2 * eta / r1)
    return 1 / (local_k * wave**2 + slope**2 / local_k)


eta_thermal = np.sqrt(pair_ry / kT)
for eta in (0.3, eta_thermal, 1.5):
    assert abs(contact_from_wave(eta) / contact_factor(eta) - 1) < 1e-3
mean_contact = quad(
    lambda y: 4 / np.sqrt(np.pi) * y**2 * np.exp(-y**2)
    * contact_factor(eta_thermal / y), 0, 8)[0]


def debye_nm(density):
    eps = permittivity * const.epsilon_0
    return 1e9 * np.sqrt(eps * kT / (const.e * density * 1e6))


heavy_doping = 1.0e19
assert debye_nm(crossover) > 5 * pair_radius
assert debye_nm(heavy_doping) < pair_radius

# Degeneracy and neutral donors at the crossover electron density
Nc, donor_depth = 2.8e19, 0.045


def fermi_half(eta):
    return quad(lambda y: 4 / np.sqrt(np.pi) * y**2
                / (1 + np.exp(y**2 - eta)), 0, 8,
                epsabs=0, epsrel=1e-11)[0]


eta_fermi = brentq(lambda x: fermi_half(x) - crossover / Nc, -12, 0,
                   xtol=1e-12)
degeneracy = np.exp(eta_fermi) * Nc / crossover - 1
assert abs(degeneracy / (crossover / Nc / 2**1.5) - 1) < 0.01
neutral_ratio = 2 * np.exp(eta_fermi + donor_depth / kT)
neutral_fraction = neutral_ratio / (1 + neutral_ratio)
assert neutral_fraction < 0.02

# Defect recombination changes the total, not the crossover
tau_defect = 1.0e-3
defect_share = (1 / tau_defect) / (1 / tau_defect + 2 / tau_equal)

print(f"B = {B:.1e} cm^3/s")
print(f"Cn = {Cn:.1e} cm^6/s")
print(f"Cp (rough) = {Cp:.1e} cm^6/s")
print(f"ni (rough) = {ni:.1e} cm^-3")
print(f"temperature = {temperature:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"low excess density = {low_excess:.1e} cm^-3")
print(f"crossover B/Cn = {crossover:.3e} cm^-3")
print(f"same crossover = {crossover*1e6:.3e} m^-3")
print(f"crossover from counted events = {counted:.3e} cm^-3")
print(f"each lifetime at crossover = {tau_equal*1e3:.2f} ms")
print(f"combined lifetime, formula = {tau_equal*500:.3f} ms")
print(f"combined lifetime, pulse = {tau_pulse*1e3:.3f} ms")
print(f"each rate at crossover = {low_excess/tau_equal:.2e} cm^-3 s^-1")
print("doping cm^-3 | tau_rad ms | tau_Aug ms | Auger share %")
for donors in (1e15, 1e16, 1e17, 1e18):
    tau_r, tau_a = 1e3 / (B * donors), 1e3 / (Cn * donors**2)
    share = 100 * tau_r / (tau_r + tau_a)
    print(f"{donors:.0e} | {tau_r:.4g} | {tau_a:.4g} | {share:.1f}")
print("-- neglected effects, rough inputs --")
print(f"larger excess density = {large_excess:.1e} cm^-3")
print(f"crossover at that fixed excess = {fixed_cross:.3e} cm^-3")
print(f"crossover for a pulse from it = {pulse_cross:.3e} cm^-3")
print(f"undoped: crossover excess = {undoped_cross:.3e} cm^-3")
print(f"assumed Auger enhancement g = {enhancement:.0f}")
print(f"crossover with g = {changed[0]:.2e} cm^-3")
print(f"assumed reabsorbed photon fraction = {reabsorbed:.2f}")
print(f"crossover with reabsorption = {changed[1]:.2e} cm^-3")
print(f"crossover with both = {changed[2]:.2e} cm^-3")
print(f"assumed fall of B when warm = {100*warm_drop:.0f} %")
print(f"crossover with that fall = {changed[3]:.2e} cm^-3")
print(f"relative permittivity = {permittivity:.1f}")
print(f"pair reduced mass = {reduced_mass:.2f} electron masses")
print(f"pair Rydberg = {pair_ry*1e3:.1f} meV")
print(f"pair radius = {pair_radius:.1f} nm")
print(f"mean contact factor, unbound pairs only = {mean_contact:.1f}")
print(f"screening length at crossover = {debye_nm(crossover):.1f} nm")
print(f"heavy doping for comparison = {heavy_doping:.0e} cm^-3")
print(f"screening length there = {debye_nm(heavy_doping):.1f} nm")
print(f"conduction-band density Nc = {Nc:.1e} cm^-3")
print(f"donor depth = {donor_depth*1e3:.0f} meV")
print(f"neutral donors at crossover, lowest level only = {100*neutral_fraction:.2f} %")
print(f"degeneracy correction = {100*degeneracy:.3f} %")
print(f"assumed defect lifetime = {tau_defect*1e3:.1f} ms")
print(f"defect share of all events = {100*defect_share:.0f} %")
print("PASS")
```

Output:

```
B = 4.7e-15 cm^3/s
Cn = 2.8e-31 cm^6/s
Cp (rough) = 1.0e-31 cm^6/s
ni (rough) = 1.0e+10 cm^-3
temperature = 300 K, kT = 25.85 meV
low excess density = 1.0e+13 cm^-3
crossover B/Cn = 1.679e+16 cm^-3
same crossover = 1.679e+22 m^-3
crossover from counted events = 1.678e+16 cm^-3
each lifetime at crossover = 12.68 ms
combined lifetime, formula = 6.338 ms
combined lifetime, pulse = 6.338 ms
each rate at crossover = 7.89e+14 cm^-3 s^-1
doping cm^-3 | tau_rad ms | tau_Aug ms | Auger share %
1e+15 | 212.8 | 3571 | 5.6
1e+16 | 21.28 | 35.71 | 37.3
1e+17 | 2.128 | 0.3571 | 85.6
1e+18 | 0.2128 | 0.003571 | 98.3
-- neglected effects, rough inputs --
larger excess density = 1.0e+15 cm^-3
crossover at that fixed excess = 1.543e+16 cm^-3
crossover for a pulse from it = 1.611e+16 cm^-3
undoped: crossover excess = 1.237e+16 cm^-3
assumed Auger enhancement g = 10
crossover with g = 1.68e+15 cm^-3
assumed reabsorbed photon fraction = 0.50
crossover with reabsorption = 8.39e+15 cm^-3
crossover with both = 8.39e+14 cm^-3
assumed fall of B when warm = 20 %
crossover with that fall = 1.34e+16 cm^-3
relative permittivity = 11.7
pair reduced mass = 0.16 electron masses
pair Rydberg = 15.9 meV
pair radius = 3.9 nm
mean contact factor, unbound pairs only = 5.6
screening length at crossover = 31.6 nm
heavy doping for comparison = 1e+19 cm^-3
screening length there = 1.3 nm
conduction-band density Nc = 2.8e+19 cm^-3
donor depth = 45 meV
neutral donors at crossover, lowest level only = 0.68 %
degeneracy correction = 0.021 %
assumed defect lifetime = 1.0 ms
defect share of all events = 86 %
PASS
```
